# Transport and Quantum Lifetimes for Remote Impurities in a Two-Dimensional Gas

Electrons in a modulation-doped quantum well are scattered by the charged donors that supplied them. The problem concerns two times: the quantum lifetime \(\tau_q\), after which an electron has left its plane-wave state, and the transport lifetime \(\tau_t\), which fixes the mobility.

The model is a two-dimensional gas of density \(n_s\) at zero temperature, in the plane \(z=0\), with one isotropic parabolic band of mass \(m\) and spin degeneracy 2. Filling the Fermi disc gives \(n_s=2\pi k_F^2/(2\pi)^2\), so \(k_F=\sqrt{2\pi n_s}\). Singly charged impurities of areal density \(n_{\rm imp}\) lie at random, without correlation, in a thin plane at distance \(d\). The permittivity \(\varepsilon\) is uniform. Scattering is elastic and treated in the Born approximation. SI units are used, and \(e>0\).

## (a) The screened potential

**Find the Fourier component \(V(q)\) of one impurity's potential energy in the electron plane, including static screening for \(q<2k_F\).**

**Solution.** The overall sign, negative for donors, drops out of \(|V|^2\), so take the repulsive case. Let \(U(q,z)\) be the in-plane transform of the bare potential energy at height \(z\) from the charge. Poisson's equation reads

\[
\varepsilon(\partial_z^2-q^2)U=-e^2\delta(z).
\]

Away from the charge the decaying solution is \(U=Ae^{-q|z|}\). Its slope jumps by \(-2qA\), which must equal \(-e^2/\varepsilon\). Hence \(A=e^2/(2\varepsilon q)\equiv v_q\), and the bare potential in the electron plane is \(v_qe^{-qd}\).

The electrons respond to the total potential \(V\) with a density change \(\delta n=-\Pi V\). First-order perturbation theory gives

\[
\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{k+q}}{E_{k+q}-E_k}
=4\,{\rm P}\!\!\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_k}{E_{k+q}-E_k}.
\]

The second form follows from the substitution \(\mathbf k\to-\mathbf k-\mathbf q\) in the term with \(f_{k+q}\); P denotes the principal value. The energy difference is \(\hbar^2(q^2+2kq\cos\varphi)/2m\). For \(2k<q\), the angular integral is

\[
\int_0^{2\pi}\frac{d\varphi}{q^2+2kq\cos\varphi}
=\frac{2\pi}{q\sqrt{q^2-4k^2}} .
\]

For \(2k>q\) the square root is imaginary and the principal value is zero. If \(q<2k_F\), the radial integral therefore stops at \(q/2\), inside the Fermi disc:

\[
\frac{2\pi}{q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{2\pi}{q}\,\frac q4=\frac{\pi}{2}.
\]

Thus \(\Pi=\frac{4}{4\pi^2}\frac{2m}{\hbar^2}\frac{\pi}{2}=m/(\pi\hbar^2)\), the density of states, independent of \(q\).

The induced electrons add \(v_q\delta n\) to the potential. In the mean-field approximation

\[
V=v_qe^{-qd}-v_q\Pi V .
\]

Solving for \(V\) gives

\[
V(q)=\frac{e^2}{2\varepsilon}\frac{e^{-qd}}{q+q_{TF}},\qquad
q_{TF}=\frac{me^2}{2\pi\varepsilon\hbar^2}.
\]

Distance removes large \(q\); screening removes the divergence at small \(q\).

## (b) Two rates from one scattering probability

**Derive \(1/\tau_q\) and \(1/\tau_t\) as integrals over the scattering angle \(\theta\).**

**Solution.** Elastic scattering on the Fermi circle transfers \(q=2k_F\sin(\theta/2)\). For random impurity positions the cross terms between different impurities average to zero, so probabilities add. The golden rule gives

\[
\frac1{\tau_q}=\frac{2\pi}{\hbar}n_{\rm imp}\!\int\!\frac{d^2k'}{(2\pi)^2}|V|^2\delta(E_{k'}-E_k).
\]

Since \(\int k'dk'\,\delta(E_{k'}-E_k)=m/\hbar^2\), this is \(\int_{-\pi}^{\pi}w(\theta)\,d\theta\) with \(w=mn_{\rm imp}|V|^2/(2\pi\hbar^3)\). Using the symmetry in \(\theta\),

\[
\frac1{\tau_q}=\frac{mn_{\rm imp}}{\pi\hbar^3}\int_0^\pi |V|^2\,d\theta .
\]

For transport, apply a constant force \(F\) along \(x\) and write the occupation as \(f=f_0+g(\varphi)(-\partial f_0/\partial E)\), where \(\varphi\) is the direction of motion. The steady linearized Boltzmann equation is

\[
Fv_F\cos\varphi=\int_{-\pi}^{\pi}w(\theta)\,[g(\varphi)-g(\varphi+\theta)]\,d\theta .
\]

Try \(g=Fv_F\tau_t\cos\varphi\). In \(\cos(\varphi+\theta)=\cos\varphi\cos\theta-\sin\varphi\sin\theta\) the last term integrates to zero because \(w\) is even. The trial form therefore solves the equation if

\[
\frac1{\tau_t}=\frac{mn_{\rm imp}}{\pi\hbar^3}\int_0^\pi |V|^2(1-\cos\theta)\,d\theta .
\]

The mean velocity is \(\Pi Fv_F^2\tau_t/(2n_s)\), the factor \(1/2\) being the average of \(\cos^2\varphi\). With \(n_s=\Pi E_F\) and \(v_F^2=2E_F/m\) it equals \(F\tau_t/m\). The mobility is therefore \(\mu=e\tau_t/m\).

## (c) Distant impurities

**Evaluate both lifetimes and their ratio when \(k_Fd\gg1\) and \(q_{TF}d\gg1\). What does the ratio mean physically?**

**Solution.** The factor \(e^{-2qd}\) in \(|V|^2\) restricts \(q\) to about \(1/(2d)\). The first condition then makes \(\theta\) small, so \(q\approx k_F\theta\). The second allows \(q\) to be dropped beside \(q_{TF}\):

\[
V\approx V_0e^{-qd},\qquad V_0=\frac{e^2}{2\varepsilon q_{TF}}=\frac{\pi\hbar^2}{m}.
\]

The permittivity has cancelled. Set \(a=2k_Fd\), so that \(|V|^2\approx V_0^2e^{-a\theta}\). Because the exponential has decayed well before \(\theta=\pi\), the upper limit may be moved to infinity:

\[
\int_0^\infty e^{-a\theta}d\theta=\frac1a,\qquad
\int_0^\infty\frac{\theta^2}{2}e^{-a\theta}d\theta=\frac1{a^3}.
\]

The common prefactor is \(mn_{\rm imp}V_0^2/(\pi\hbar^3)=\pi\hbar n_{\rm imp}/m\). Therefore

\[
\tau_q=\frac{2mk_Fd}{\pi\hbar n_{\rm imp}},\qquad
\tau_t=\frac{8m(k_Fd)^3}{\pi\hbar n_{\rm imp}},\qquad
\frac{\tau_t}{\tau_q}\to(2k_Fd)^2 .
\]

The mean square angle per collision is \(\langle\theta^2\rangle=(2/a^3)/(1/a)=2/a^2\). After \(N\) independent deflections the mean cosine of the total angle is \(\langle\cos\theta\rangle^N\approx e^{-N\langle\theta^2\rangle/2}\). Direction is lost after about \(2/\langle\theta^2\rangle=a^2\) collisions, whereas one collision ends the quantum lifetime. The ratio counts the steps of this angular diffusion.

The quantum mean free path is also simple. With \(v_F=\hbar k_F/m\) and \(k_F^2=2\pi n_s\),

\[
\ell_q=v_F\tau_q=\frac{2k_F^2d}{\pi n_{\rm imp}}=4d\,\frac{n_s}{n_{\rm imp}} .
\]

## (d) Corrections, and the role of screening

**Find the leading corrections to the ratio. Is \(k_Fd\gg1\) sufficient by itself?**

**Solution.** Let \(s=q_{TF}d\) and \(t=2qd\). At small angles \(t=a\theta\) and \(q/q_{TF}=t/(2s)\), so

\[
\frac{\tau_t}{\tau_q}=a^2\frac{J_0}{J_2/2},\qquad
J_n=\int_0^\infty\frac{t^ne^{-t}}{(1+t/2s)^2}\,dt .
\]

For large \(s\), expand \((1+t/2s)^{-2}=1-t/s+3t^2/(4s^2)+\dots\) and use \(\int_0^\infty t^ne^{-t}dt=n!\):

\[
J_0=1-\frac1s+\frac3{2s^2}+\dots,\qquad
\frac{J_2}{2}=1-\frac3s+\frac9{s^2}+\dots
\]

The reciprocal of the second series is \(1+3/s+0/s^2+\dots\). Multiplication gives

\[
\frac{\tau_t}{\tau_q}=a^2\left(1+\frac2s-\frac3{2s^2}+\dots\right).
\]

Finite screening weakens the larger-angle events more, which matters most for transport; the ratio rises.

For small \(s\) the result changes character. The integrand of \(J_0\) is concentrated at \(t\sim2s\), where \(e^{-t}\approx1\), while \(J_2\) still draws on \(t\sim1\):

\[
J_0\approx4s^2\!\int_0^\infty\!\frac{dt}{(t+2s)^2}=2s,\qquad
\frac{J_2}{2}\approx2s^2\!\int_0^\infty\! e^{-t}dt=2s^2 .
\]

The ratio is then \(a^2/s\), not \(a^2\). Scattering is still at small angles, so small-angle dominance makes the ratio large but does not fix its value. Numerical quadrature over all angles at \(k_Fd=1000\), \(s=10^{-4}\) gives \(10014\,a^2\), close to the predicted \(10^4a^2\). This is a formal limit: it needs \(q_{TF}/k_F=s/(k_Fd)=10^{-7}\), whereas the GaAs well of (e) has \(q_{TF}/k_F=1.43\), so there \(k_Fd\gg1\) already implies \(s\gg1\). Even \(s=1\) at \(k_Fd=10\) would need a density near \(6\times10^{13}\) cm⁻² in GaAs.

There is also a correction from the geometry of the circle. At infinite screening put \(u=2\sin(\theta/2)\). Then \(2qd=au\), \(1-\cos\theta=u^2/2\), and \(d\theta=du/\sqrt{1-u^2/4}\approx(1+u^2/8)du\). The two integrals become

\[
\frac1a\left(1+\frac1{4a^2}\right),\qquad
\frac1{a^3}\left(1+\frac3{2a^2}\right),
\]

and their quotient is \(a^2-5/4\) to this order. This shift is small whenever \(a\) is large.

## (e) A gallium arsenide well

**Take \(m=0.067m_e\), relative permittivity 12.9, \(n_s=n_{\rm imp}=3\times10^{11}\) cm⁻² and \(d=60\) nm. Find the lifetimes, mobility and ratio.**

**Solution.** In nanometres, \(k_F=\sqrt{2\pi(0.003)}=0.1373\) nm⁻¹, and \(q_{TF}=0.1963\) nm⁻¹. Hence \(a=2(0.1373)(60)=16.48\) and \(s=11.78\). Both conditions hold, though \(2/s\) is not negligible.

In the limit, \(\ell_q=4d=240\) nm. With \(v_F=2.372\times10^5\) m/s,

\[
\tau_q=\frac{240\ {\rm nm}}{2.372\times10^5\ {\rm m/s}}=1.01\ {\rm ps},\qquad
\tau_t=271.4\,\tau_q=275\ {\rm ps},
\]

where \(271.4=a^2\). The mobility is \(e\tau_t/m=7.2\times10^6\) cm²/Vs.

Numerical quadrature of the integrals in (b), with the potential of (a), gives \(\tau_q=1.09\) ps, \(\tau_t=343\) ps, \(\mu=9.0\times10^6\) cm²/Vs and a ratio of 314. The ratio is 1.156 times \(a^2\); the series in \(1/s\) gives 1.159. The absolute transport lifetime is 25% above its limiting value, because its own leading correction is \(3/s\).

The rms scattering angle is 4.6°, and \(2/\langle\theta^2\rangle=313\), in line with angular diffusion. Angles below 30° supply 99.99% of the quantum rate and 99.4% of the transport rate.

With both densities held fixed, the same quadrature shows the approach to the limit:

| \(d\) (nm) | full ratio | \(a^2\) | quotient |
|---:|---:|---:|---:|
| 20 | 42.2 | 30.2 | 1.399 |
| 60 | 314 | 271 | 1.156 |
| 200 | 3166 | 3016 | 1.050 |
| 600 | 27600 | 27143 | 1.017 |

The ratio itself grows without bound in this model; it is the quotient that tends to one.

## (f) What a real well changes

**Estimate the effects of well width, exchange, background impurities, donor correlations, the Born approximation and a temperature of 0.3 K.**

**Solution.** Each estimate below starts from the full model of (e), and the changes should not be added together.

*Width and exchange.* An electron density \(\rho(z)\) of finite thickness multiplies the electron–electron interaction by \(\iint\rho\rho'e^{-q|z-z'|}\approx1-q\langle|z-z'|\rangle\). The coupling to an impurity changes only at order \(q^2\) if \(\rho\) is symmetric and \(d\) is measured to its centre. In the Hubbard approximation exchange further multiplies the interaction used for screening by \(1-H\), with \(H=q/(2\sqrt{q^2+k_F^2})\approx q/(2k_F)\). The denominator of \(V\) becomes

\[
q+q_{TF}\bigl(1-q\langle|z-z'|\rangle\bigr)\Bigl(1-\frac q{2k_F}\Bigr)\approx q_{TF}(1+q\lambda),
\]

\[
\lambda=\frac1{q_{TF}}-\langle|z-z'|\rangle-\frac1{2k_F}.
\]

Thus \(\lambda\) replaces \(1/q_{TF}\) in (d), and the leading factor is \(1+2\lambda/d\). For the ground state of a 20 nm well with infinite walls, \(\lambda=5.09-4.13-3.64=-2.68\) nm, so the factor is 0.91. Quadrature with the complete width factors and \(H\) gives a ratio of 254. The upward correction of (e) has changed sign: \(a^2\) lies 14% below the ratio of (e) but 7% above this one, and the sign of its error depends on how screening is modelled. The Hubbard slope is itself rough. The Hartree–Fock compressibility replaces the exchange length \(1/(2k_F)=3.64\) nm by \(1/(\pi k_F)=2.32\) nm for a thin gas, and by 1.16 nm when the exchange is also averaged over the 20 nm well. Then \(\lambda\) is \(-1.36\) or \(-0.20\) nm and the ratio is 260 or 270, the latter almost equal to \(a^2\).

*Background impurities.* For charges spread uniformly on both sides of the gas out to distance \(Z\), \(e^{-2qd}\) is replaced by

\[
\int_{-Z}^{Z}e^{-2q|z|}dz=\frac{1-e^{-2qZ}}q ,
\]

with the volume density in place of \(n_{\rm imp}\). Nearby charges remove the exponential cutoff at large angles. For \(10^{14}\) cm⁻³ and \(Z=500\) nm, quadrature gives lifetimes of 51.5 ps (quantum) and 508 ps (transport) from the background alone. Adding rates,

\[
\frac{\tau_t}{\tau_q}=\frac{1/1.094+1/51.5}{1/343.2+1/507.9}\approx191 .
\]

The quantum lifetime hardly moves, but the mobility falls to \(5.4\times10^6\) cm²/Vs. These numbers are for a gas of zero thickness, a weak assumption here because the background transfers \(q\) up to \(2k_F\). With the width factors of the 20 nm well applied to both kinds of charge, the background lifetimes become 46 and 381 ps, the ratio 163 and the mobility \(4.3\times10^6\) cm²/Vs. The background quantum lifetime also depends on the cutoff, running from 76 ps at \(Z=100\) nm to 40 ps at \(Z=2000\) nm for the thin gas.

*Donor correlations.* If charge can move among donor sites until it freezes at temperature \(T_0\), repulsion evens out its density. In a quadratic (Debye–Hückel) free energy, each density mode has stiffness \(k_BT_0/n_{\rm imp}+u(q)\), so \(n_{\rm imp}\) is replaced by \(n_{\rm imp}S\), with

\[
S=\frac1{1+n_{\rm imp}u/k_BT_0},\qquad
u=v_q\left[1-\frac{q_{TF}}{q+q_{TF}}e^{-2qd}\right].
\]

The bracket includes the screening charge in the well; the field travels the distance \(d\) twice. At \(T_0=100\) K the result is \(\tau_q=22\) ps, \(\tau_t=3.7\) ns and a ratio of 169. The smallest \(q\) are suppressed most, so \(\tau_q\) gains more than \(\tau_t\). This linear theory with a rough \(T_0\) gives a scale, not a prediction. It does not apply if the donor charges cannot rearrange, for example when nearly every donor site is charged and few empty sites are left to move to.

*Born approximation.* In a smooth potential an electron on a straight path of length \(x\) gathers a random phase. For Gaussian disorder its mean amplitude decays as \(e^{-D(x)}\), where \(D\) is half the phase variance:

\[
D(x)=\frac1{(\hbar v_F)^2}\int_0^x(x-r)C(r)\,dr .
\]

In the strong-screening limit the potential correlation is as follows, where \(J_0(qr)\) is the Bessel function of order zero, not the integral \(J_0\) of (d):

\[
C(r)=\frac{n_{\rm imp}V_0^2}{2\pi}\int_0^\infty qJ_0(qr)e^{-2qd}dq
=\frac{n_{\rm imp}V_0^2}{2\pi}\frac{2d}{(4d^2+r^2)^{3/2}} .
\]

Integrating, and using \(V_0/(\hbar v_F)=\pi/k_F\) and \(k_F^2=2\pi n_s\),

\[
D(x)=\frac{n_{\rm imp}}{4n_s}\left(\sqrt{1+\frac{x^2}{4d^2}}-1\right).
\]

For \(x\gg2d\) this grows as \(x/(2\ell_q)\), the golden-rule decay of an amplitude. For equal densities, \(D=1\) at \(x=2\sqrt{24}\,d=9.8d\), against \(2\ell_q=8d\). With the finite screening of (a), the paths are 636 and 519 nm, a difference of 23% relative to the golden rule. Distance does not cure this, because \(\ell_q\) and the correlation length both scale with \(d\). The golden-rule \(\tau_q\) is thus only an approximate measure of how fast the mean amplitude decays here.

*Temperature.* At 0.3 K, \(k_BT/E_F=0.0024\), so thermal smearing is slight. Acoustic phonons able to transfer \(2k_F\) have an energy corresponding to about 6 K, for a rough sound speed of 3 km/s; at 0.3 K they are frozen out.

*The real case.* The density and distance are typical, in rough terms, of high-mobility modulation-doped GaAs/AlGaAs wells, where mobilities of order \(10^6\) to \(10^7\) cm²/Vs are found. The calculated mobility lies in that range, but this does not establish that remote donors limit a given sample. Real wells contain background charge, and their donors may be correlated; the estimates above move the ratio from 314 to 191 and 169 respectively. Together they act far more strongly: adding the correlated-donor and background rates gives \((1/21.9+1/51.5)/(1/3710+1/508)\approx29\), because the background then dominates the transport rate. At fixed densities, a larger setback raises the mobility roughly as \(d^3\) only while uncorrelated remote donors dominate the transport rate. With the donor correlations estimated above the rise is steeper, approaching \(d^4\), because \(S\) at \(q\sim1/d\) itself falls as \(1/d\). Once background charge takes over, the ratio no longer follows \((2k_Fd)^2\), and at fixed densities the mobility levels off. In an ungated well the density itself falls with setback, roughly as \(1/d\), and the mobility then passes through a maximum instead. With \(n_s=n_{\rm imp}\propto1/d\), matched to (e) at 60 nm, uncorrelated donors and the background above, it is about \(6.5\times10^6\) cm²/Vs at 100 nm and \(2.5\times10^6\) cm²/Vs at 400 nm.
